# Why isotropic vapour pinches the mouth of a trench

## A nearly empty trench with a narrow mouth

A tungsten film is deposited from isotropic vapour on a surface cut by a trench 50 nm wide and 150 nm deep. When the film on the open surface is 50 nm thick, the model below gives a mouth only about 14 to 16 nm wide. The wall film 100 nm down is 1.2 to 1.3 nm thick, and metal fills only 14 to 15% of the trench. The mouth has lost more than two thirds of its width while about 85% of the trench is still empty.

The cause is geometrical. A vertical wall just below the lip receives half the flux that falls on the open surface, and a deeper wall receives less. The film therefore grows inward fastest at the top, and the narrowed mouth then admits less vapour.

## Assumptions

The trench is long, with width $w$, depth $h$, vertical walls and a sharp lip. Depth $z$ is measured downward from the lip. The vapour arrives with equal intensity from every direction in the upper half-space. Atoms fly straight inside the trench and stick where they first land (unit sticking). They do not migrate afterwards, and the film has uniform density, so each piece of surface advances along its normal at a speed proportional to the flux it receives.

Let $I$ be the intensity: the number of atoms crossing unit area perpendicular to their path, per unit time and unit solid angle. A surface tilted by an angle $\gamma$ from that perpendicular position intercepts a fraction $\cos\gamma$. With $\theta$ measured from the vertical, the open horizontal surface receives

$$
F_0=I\int_0^{2\pi}d\phi\int_0^{\pi/2}\cos\theta\,\sin\theta\,d\theta
=I\,(2\pi)\left(\tfrac12\right)=\pi I .
$$

## Why the lip wall gets one half

Let the wall's normal point horizontally across the trench, and measure the azimuth $\phi$ from it. The cosine between an incoming direction and this normal is $\sin\theta\cos\phi$. Just below the lip, the wall sees every upward direction on its own open side, so $\phi$ runs from $-\pi/2$ to $\pi/2$:

$$
F(0^+)=I\int_{-\pi/2}^{\pi/2}\cos\phi\,d\phi\int_0^{\pi/2}\sin^2\theta\,d\theta
=I\,(2)\left(\frac{\pi}{4}\right)=\frac{\pi I}{2}=\frac{F_0}{2}.
$$

Symmetry gives the same answer. If vapour also came from below, the wall would face a full hemisphere of it and receive $F_0$. The horizontal plane cuts that hemisphere into two mirror-image halves, which contribute equally. Removing the lower half leaves $F_0/2$.

The notation $0^+$ matters. The flat top beside the lip receives $F_0$, and the wall beside the lip receives $F_0/2$. The flux jumps at a sharp corner because the orientation of the surface jumps there.

## Why deeper points get less

A wall point at depth $z$ sees vapour only through the mouth. Consider a patch $dx\,dy$ of the mouth at horizontal distance $x$ from the wall and distance $y$ along the trench. Its distance from the wall point is $r=\sqrt{x^2+y^2+z^2}$. The path makes a cosine $x/r$ with the wall normal and $z/r$ with the vertical normal of the mouth. The patch therefore subtends a solid angle $(z/r)\,dx\,dy/r^2$, and

$$
F(z)=I\int_0^w dx\int_{-\infty}^{\infty}dy\,
\frac{x}{r}\,\frac{z}{r}\,\frac{1}{r^2}
=I\int_0^w dx\int_{-\infty}^{\infty}dy\,
\frac{xz}{(x^2+y^2+z^2)^2}.
$$

For the integral over $y$, put $\rho^2=x^2+z^2$ and $y=\rho\tan\alpha$. Then $dy=\rho\,d\alpha/\cos^2\alpha$ and $\rho^2+y^2=\rho^2/\cos^2\alpha$, so

$$
\int_{-\infty}^{\infty}\frac{dy}{(\rho^2+y^2)^2}
=\frac{1}{\rho^3}\int_{-\pi/2}^{\pi/2}\cos^2\alpha\,d\alpha
=\frac{\pi}{2\rho^3}.
$$

Dividing by $F_0=\pi I$ leaves

$$
\frac{F(z)}{F_0}=\frac z2\int_0^w\frac{x\,dx}{(x^2+z^2)^{3/2}}
=\frac z2\left[-\frac{1}{\sqrt{x^2+z^2}}\right]_0^w
=\frac12\left[1-\frac{z}{\sqrt{z^2+w^2}}\right].
$$

In the cross-section, the opposite lip stands at an elevation $\beta$ with $\tan\beta=z/w$. Since $\sin\beta=z/\sqrt{z^2+w^2}$, the result is $F/F_0=(1-\sin\beta)/2$. The opposite wall hides every direction below $\beta$. These low directions strike the wall most nearly head-on, so their loss is costly.

The fall with depth is steady, because

$$
\frac{d}{dz}\frac{z}{\sqrt{z^2+w^2}}
=\frac{1}{\sqrt{z^2+w^2}}-\frac{z^2}{(z^2+w^2)^{3/2}}
=\frac{w^2}{(z^2+w^2)^{3/2}},
$$

and hence

$$
\frac{1}{F_0}\frac{dF}{dz}=-\frac{w^2}{2(z^2+w^2)^{3/2}}<0 .
$$

At the lip the slope is $-1/(2w)$, so the trench width sets the scale of the decay. Far below the lip, $z/\sqrt{z^2+w^2}=(1+w^2/z^2)^{-1/2}\approx1-w^2/(2z^2)$, which gives $F/F_0\approx w^2/(4z^2)$.

For the 50 nm trench, a 12.5 nm open-surface film would give these wall films if the shape stayed fixed:

| Depth (nm) | $F/F_0$ | Wall film (nm) |
|---:|---:|---:|
| just below 0 | 0.500 | 6.3 |
| 25 | 0.276 | 3.5 |
| 50 | 0.146 | 1.8 |
| 100 | 0.053 | 0.66 |
| 150 | 0.026 | 0.32 |

At a depth of one width, for example, $\frac12(1-1/\sqrt2)=0.146$, and $0.146\times12.5$ nm is 1.8 nm.

## Where the entering atoms go

The floor follows from the same sum over the mouth. Both cosines are now $h/r$. For a floor point at distance $s$ from the left wall, let $u$ be the horizontal distance to the mouth patch. The integral over $y$ is the same as before, so

$$
\frac{F_{\rm floor}(s)}{F_0}
=\frac{h^2}{2}\int_{-s}^{w-s}\frac{du}{(u^2+h^2)^{3/2}}
=\frac12\left[\frac{w-s}{\sqrt{(w-s)^2+h^2}}+\frac{s}{\sqrt{s^2+h^2}}\right],
$$

because the derivative of $u/\sqrt{u^2+h^2}$ is $h^2/(u^2+h^2)^{3/2}$. The two terms have equal integrals over the floor, so the floor catches, per unit trench length and in units of $F_0$,

$$
\int_0^w\frac{s\,ds}{\sqrt{s^2+h^2}}=\sqrt{w^2+h^2}-h .
$$

The two walls together catch

$$
2\int_0^h\frac12\left[1-\frac{z}{\sqrt{z^2+w^2}}\right]dz
=h-\sqrt{h^2+w^2}+w .
$$

The sum is $w$, which is all that enters. For $h=3w$ the floor's share is $\sqrt{10}-3=0.162$ and the walls take 0.838. Following two million thermal atoms in straight lines from the mouth gives the same floor share, 0.162. It also gives a ratio of 0.493 in the top nanometre of the wall, where the formula averages 0.495.

In the shallow limit, $h\ll w$, the floor's share is approximately $1-h/w$, and pinching matters little at first. The dip still does not level out. A horizontal floor can receive at most $F_0$, so it never rises faster than the open surface around it.

## From uneven flux to a pinched mouth

The fixed-shape formula describes the start of growth. Two bounds hold later, when the lips have become bulges. Let $T$ be the film thickness on the open surface.

The first bound concerns the mouth. At the innermost point of a bulge the surface is vertical. It can see at most the upward directions on its open side, so it advances at no more than half the open-surface rate. Two such bulges approach each other, so

$$
w_{\rm mouth}\ge w-2\left(\frac T2\right)=w-T .
$$

The second bound concerns the metal. Whatever lies below the original surface plane must have crossed the mouth, and no part of that plane passes more than $F_0$. The metal added below it, per unit length, is therefore at most $wT$. Dividing by the trench cross-section $wh$ gives

$$
\text{filled fraction}\le\frac{wT}{wh}=\frac Th .
$$

Even a mouth that stayed fully open would need $T\ge h$ to fill the trench. In a deep, narrow trench the mouth can become small long before that.

To find the values between these bounds, the surface was followed numerically, with each segment advanced according to the vapour it could still see:

| Open film (nm) | Mouth (nm) | Wall film at 100 nm (nm) | Filled |
|---:|---:|---:|---:|
| 12.5 | 39 | 0.55 | 7% |
| 25 | 30 | 0.93 | 11% |
| 50 | 16 | 1.3 | 15% |
| 75 | 8 | 1.5 | 17% |

Halving the segment length changed the mouth width by at most 1.3 nm. The finite segments still leave the mouth slightly too wide: in the limit of very short segments the four widths are about 38, 28, 14 and 6 nm. The deep wall film and the filled fraction also fall, by up to about a tenth of their values: in that limit the wall films at 100 nm are about 0.54, 0.88, 1.2 and 1.3 nm, and the filled fractions about 7, 11, 14 and 15%. The added metal agreed with the amount supplied to within 0.3% of that amount.

The last 25 nm of open-surface film adds less than 2% of the trench volume. The starvation is also visible at a fixed depth. After 50 nm of deposition, the original shape would have put $0.053\times50=2.6$ nm on the wall 100 nm down. The growing film leaves 1.2 to 1.3 nm there, about half as much.

The mouth also closes more slowly as it narrows. It loses 11 to 12 nm during the first 12.5 nm of deposition, but only 8 nm during the last 25 nm. The reason is mutual shading. If the opposite bulge hides all directions below an elevation $\alpha$, the innermost vertical surface receives $(1-\sin\alpha)/2$ of $F_0$, not one half. As the gap shrinks, the bulge opposite stands higher in the view and $\alpha$ grows. Meanwhile the narrowest point rises, reaching 50 to 55 nm above the original lip when $T=75$ nm.

Setting $w-T=0$ therefore does not predict when the mouth seals: at $T=50$ nm it is still about 14 to 16 nm wide. The calculation shows a narrowing neck and gives no sealing time. A plausible conjecture is that grains and roughness bridge the last few nanometres in a real film, trapping a void. The smooth-surface model cannot test this.

## How real deposition differs

The example uses rough values typical of physical vapour deposition: 1 nm/s, 300 K and 1 mTorr of process gas. At the bulk density of tungsten, 19.3 g/cm³, this growth rate needs $6.3\times10^{15}$ atoms per cm² per second. The trench represents a moderately deep interconnect feature; advanced ones can be much narrower. The initial wall-flux ratios depend on $z/w$ alone, so they carry over to other widths. Wall films thinner than about 1 nm are at most a few atoms thick, so those figures are average amounts of metal, not thicknesses of a smooth layer.

The weakest assumption is isotropy. Sputtered and evaporated atoms have an angular distribution set by the source, its distance and collisions on the way. If the vapour fills only a cone of half-angle 30° about the vertical, the lip-wall ratio falls from 0.5 to 0.115. Energetic ions can also knock deposited metal loose, which the model omits. Atoms that hardly migrate tend to leave a porous film, whose density can be below the bulk value and can differ between the wall and the open surface. The bounds on the mouth and on the filled fraction assume one uniform density, so they are not strict for such a film.

The other neglected effects are smaller for these inputs:

- **Gas collisions.** For a collision diameter of 0.4 nm the mean free path is 4.4 cm, vastly longer than the trench depth. Flight inside the trench is straight, although collisions between source and wafer may still alter the directions.
- **Finite length.** At mid-length of a trench 500 nm long, the flux 100 nm down is 2.6% below the long-trench value.
- **Sticking.** With a sticking probability of 0.9, the film 100 nm down, relative to that at the top of the wall, rises from 0.107 to 0.123 in the fixed shape.
- **Surface migration.** With a rough hopping barrier of 0.9 eV and $10^{13}$ attempts per second, an atom makes about 0.002 hops while one 0.27 nm layer grows. With a barrier near 0.45 eV it would wander about one trench width in that time, and the model would fail. Higher temperature also increases migration.

## What to do about it

**Make the vapour directional.** For uniform intensity within a cone of half-angle $c$, the upper limit of both $\theta$ integrals becomes $c$. The wall receives $2I\int_0^c\sin^2\theta\,d\theta=I(c-\sin c\cos c)$, and the open surface receives $2\pi I\int_0^c\sin\theta\cos\theta\,d\theta=\pi I\sin^2c$. Thus

$$
\frac{F_{\rm lip}}{F_{\rm open}}=\frac{c-\sin c\cos c}{\pi\sin^2c}.
$$

At $c=90^\circ$ this returns one half. For small $c$ in radians, $\sin c\cos c=\frac12\sin2c\approx c-\frac23c^3$, so the ratio tends to $2c/(3\pi)$. At 10° it is 0.037.

The argument that bounded the mouth now limits each bulge to $0.037\,T$. After 50 nm of deposition the mouth is at least $50-2(0.037)(50)=46$ nm wide, compared with about 14 to 16 nm for isotropic vapour at the same open-surface thickness.

The depth profile improves too. In cross-section, no atom travels at more than $c$ from the vertical, so the opposite lip hides nothing from a wall point with $z\le w/\tan c$. For 10° this depth is 284 nm, more than the whole trench. The initial wall flux is then uniform, and the walls catch $2(150)(0.037)=11$ nm of the 50 nm mouth's supply. The remaining 39 nm, or 78%, reaches the floor, compared with 16% for isotropic vapour. The price is a thinner film on the upper wall, which matters if the layer must serve as a continuous liner. After 50 nm of deposition the directional vapour leaves about 1.9 nm on the wall above the growing floor, while isotropic vapour leaves about 3 nm at 50 nm depth. At 100 nm depth the order is reversed, because the isotropic film there is only 1.2 to 1.3 nm thick.

**Lower the sticking probability.** Atoms that bounce get further chances to land deep in the trench. In the fixed shape, with cosine-distributed re-emission, the ratio of the film at 100 nm to that at the top of the wall is 0.107 for unit sticking, 0.24 for a sticking probability of 0.5, and 0.65 for 0.1. This is the geometrical advantage of chemical vapour deposition when its precursor reacts with low probability per impact. The advantage shrinks as the trench narrows. For a sticking probability of 0.1 and the same depth, the ratio falls to about 0.44 in a straight-walled gap of 30 nm and to between 0.08 and 0.09 in one of 10 nm. Keeping the film even until the trench is nearly full therefore needs a much lower sticking probability.

**Stop while the mouth is open.** If isotropic, fully sticking vapour must be used, treat it as a way to make a thin layer, and complete the fill by a process that does not depend on line of sight. In the example, about 0.55 nm of metal at 100 nm depth costs 11 to 12 nm of mouth width. Going on to 75 nm of open-surface film raises the deep layer to no more than 1.5 nm and leaves a mouth of only 6 to 8 nm. The useful stopping point is set by the thinnest acceptable deep film and the narrowest mouth the next process can fill through. If no thickness meets both limits, the deposition conditions must change, for example the directions or the sticking, because further deposition makes the mouth worse.

The numerical output below gives the remaining depths and intermediate values.

## Computed results

```
Trench width, depth: 50 nm, 150 nm
Open-surface growth rate: 1.0 nm/s
Tungsten density used: 19.3 g/cm3
Open-surface atom flux: 6.32e+15 per cm2 per s
Lip-wall ratio by hemisphere integral: 0.5000
Traced ratio, top 1 nm of wall: 0.493
Fixed-shape wall film for 12.5 nm on open surface:
  depth     0 nm: ratio 0.5000, film 6.25 nm
  depth    10 nm: ratio 0.4019, film 5.02 nm
  depth    25 nm: ratio 0.2764, film 3.45 nm
  depth    50 nm: ratio 0.1464, film 1.83 nm
  depth   100 nm: ratio 0.0528, film 0.66 nm
  depth   150 nm: ratio 0.0257, film 0.32 nm
Share of entering atoms caught by both walls: 0.838
Share caught by floor: 0.162, traced 0.162
Growing film with shading (neck height is from original lip):
  open film 12.5 nm: mouth 39.1 nm, neck height 4 nm
    wall film at 50 nm depth 1.47 nm, at 100 nm 0.55 nm
    filled fraction 0.069, upper bound 0.083
  open film 25.0 nm: mouth 29.8 nm, neck height 12 nm
    wall film at 50 nm depth 2.36 nm, at 100 nm 0.93 nm
    filled fraction 0.112, upper bound 0.167
  open film 50.0 nm: mouth 16.1 nm, neck height 30 nm
    wall film at 50 nm depth 3.15 nm, at 100 nm 1.31 nm
    filled fraction 0.152, upper bound 0.333
  open film 75.0 nm: mouth 8.3 nm, neck height 51 nm
    wall film at 50 nm depth 3.37 nm, at 100 nm 1.45 nm
    filled fraction 0.167, upper bound 0.500
Largest mouth change on halving mesh: 1.30 nm
Largest metal-balance error: 0.27 %
Film at 100 nm depth over film at top of wall, fixed shape:
  sticking 1.0: 0.107
  sticking 0.9: 0.123
  sticking 0.5: 0.240
  sticking 0.1: 0.654
Lip-wall ratio for vapour confined to a cone about the vertical:
  half-angle 10 deg: 0.037
  half-angle 30 deg: 0.115
  half-angle 60 deg: 0.261
Gas pressure, temperature: 1 mTorr, 300 K
Gas collision diameter used: 0.4 nm
Mean free path in gas: 4.4 cm
Flux loss at 100 nm depth, middle of 500 nm long trench: 2.63 %
Hop length, barrier: 0.274 nm, 0.9 eV
Hop attempt frequency: 1e+13 per s
Time to grow one hop length: 0.274 s
Surface hops in that time: 2.1e-03
Barrier at which atoms wander one trench width: 0.45 eV
```
